# Squeeze flow under a circular imprint plate: the residual-layer thinning time

**Q.** I am told that the time to press a residual layer thin goes as viscosity times radius to the fourth power, divided by force times thickness squared. I doubt it. A force spreads over an area, so I would expect a radius squared. And which thickness is meant, the first or the last?

**A.** Both doubts deserve a derivation. Take two rigid, parallel, coaxial discs of radius $R$ with a liquid filling the gap $h(t)$ between them. The lower disc rests at $z=0$. The upper one, at $z=h$, is pushed down by a constant force $F$ and moves at the closing speed $V=-dh/dt>0$. The liquid is incompressible and Newtonian, with viscosity $\eta$, and sticks to both discs. Inertia is neglected, and $h\ll R$. The pressure $p$ is measured from its ambient value outside the rim.

Start with volume. The liquid within radius $r$ occupies $\pi r^2h$, which shrinks at the rate $\pi r^2V$. That liquid must leave through a circle of length $2\pi r$. If $q(r)$ is the outward flux per unit length of this circle,

$$2\pi r\,q=\pi r^2V\quad\Rightarrow\quad q=\frac{rV}{2}.$$

The flux grows towards the rim, because every ring adds its own displaced liquid.

**Q.** That is only bookkeeping. Where does the resistance come from?

**A.** From shear across the gap. In a thin gap the radial velocity $u_r$ varies much faster along $z$ than along $r$, and the pressure hardly varies along $z$. The radial force balance is then

$$\eta\frac{\partial^2u_r}{\partial z^2}=\frac{dp}{dr}.$$

Integrating twice gives $u_r=\frac{1}{2\eta}\frac{dp}{dr}z^2+C_1z+C_2$. No slip at $z=0$ gives $C_2=0$, and no slip at $z=h$ gives $C_1=-\frac{h}{2\eta}\frac{dp}{dr}$. Hence

$$u_r=-\frac{1}{2\eta}\frac{dp}{dr}\,z(h-z).$$

Since $\int_0^hz(h-z)\,dz=h^3/2-h^3/3=h^3/6$, the flux is

$$q=-\frac{h^3}{12\eta}\frac{dp}{dr}.$$

The minus sign says that liquid flows outward when the pressure falls outward. Equating the two expressions for $q$,

$$\frac{dp}{dr}=-\frac{6\eta Vr}{h^3},\qquad p(r)=\frac{3\eta V}{h^3}(R^2-r^2),$$

where the constant of integration follows from $p(R)=0$.

**Q.** So the pressure already carries $R^2$. Then the force must carry more.

**A.** Yes. The liquid pushes the upper disc up with

$$\int_0^Rp\,2\pi r\,dr=\frac{6\pi\eta V}{h^3}\left(\frac{R^4}{2}-\frac{R^4}{4}\right)=\frac{3\pi\eta R^4V}{2h^3}.$$

With the disc's inertia neglected, this balances the applied force:

$$F=\frac{3\pi\eta R^4V}{2h^3}.$$

Your area supplies one factor $R^2$. The second comes from the pressure: the flux grows with radius, and so does the distance over which the pressure drop builds up.

It is useful to define the mean pressure $P=F/(\pi R^2)=3\eta VR^2/(2h^3)$. The central pressure is $p(0)=3\eta VR^2/h^3=2P$.

**Q.** You dropped the vertical velocity and all radial derivatives. How do I know that the force survives when they are put back?

**A.** Put them back and look. Inserting $dp/dr$ into the profile gives

$$u_r=\frac{3Vr\,z(h-z)}{h^3}.$$

Incompressibility requires $\partial u_z/\partial z=-\frac1r\frac{\partial(ru_r)}{\partial r}=-6Vz(h-z)/h^3$. Integrating from the resting disc,

$$u_z=-V\left(\frac{3z^2}{h^2}-\frac{2z^3}{h^3}\right),$$

which equals $-V$ at $z=h$, as it should.

Now take the full Stokes equations. The neglected radial terms are $\frac1r\frac{\partial}{\partial r}\left(r\frac{\partial u_r}{\partial r}\right)-\frac{u_r}{r^2}$. For $u_r=ar$, with $a$ independent of $r$, they give $a/r-a/r=0$. The vertical equation asks for

$$\frac{\partial p}{\partial z}=\eta\frac{\partial^2u_z}{\partial z^2}=-\frac{6\eta V(h-2z)}{h^3},$$

so the pressure gains the term $-6\eta Vz(h-z)/h^3$. This vanishes on both discs. The viscous normal stress $2\eta\,\partial u_z/\partial z$ vanishes there too. The force from this flow field is therefore unchanged.

**Q.** Then what is approximate?

**A.** The rim. The field does not leave the liquid there with a purely ambient normal stress and no shear stress. An energy balance shows what these rim stresses feed into the flow. The main part of the viscous dissipation comes from $\partial u_r/\partial z=3Vr(h-2z)/h^3$. With $\int_0^h(h-2z)^2dz=h^3/3$ and $\int_0^Rr^2\,2\pi r\,dr=\pi R^4/2$, it is

$$\eta\,\frac{9V^2}{h^6}\cdot\frac{h^3}{3}\cdot\frac{\pi R^4}{2}=\frac{3\pi\eta R^4V^2}{2h^3}=FV.$$

This recovers the force by a second road. Symbolic integration of all the stress terms shows that the rest of the dissipation equals the power fed in by the stresses at the rim, which is $12h^2/(5R^2)$ times $FV$. This second-order number is not the error in the force. The shear stress left at the rim is of order $Ph/R$, and removing it lets the profile relax over about one gap length. Minimising the dissipation with a stress-free rim lowers the force by about $0.2\,h/R$, a first-order correction.

A real exit, where liquid has to push into surrounding liquid, can add resistance instead. Suppose that it acts like one extra gap length of flow at the rim gradient. The added pressure is $(6\eta VR/h^3)h=6\eta VR/h^2$. Divided by $P$, this is $4h/R$, a first-order correction. The length of one gap is an assumption, so this is an estimate of size.

**Q.** Fine, you have a force at a given speed. I asked about a time.

**A.** Put $V=-dh/dt$ into the force law and separate variables:

$$dt=-\frac{3\pi\eta R^4}{2F}\frac{dh}{h^3}.$$

Let the gap go from $h_0$ to $h_f$. Since $-\int_{h_0}^{h_f}h^{-3}dh=\frac12(h_f^{-2}-h_0^{-2})$,

$$t=\frac{3\pi\eta R^4}{4F}\left(\frac1{h_f^2}-\frac1{h_0^2}\right).$$

**Q.** That is not the law I was told. There are two thicknesses in it.

**A.** The law you were told needs a condition. Factor out the final thickness:

$$t=\frac{3\pi\eta R^4}{4Fh_f^2}\left[1-\left(\frac{h_f}{h_0}\right)^2\right].$$

If $h_f\ll h_0$, the bracket tends to one and $t\simeq3\pi\eta R^4/(4Fh_f^2)$. The thickness in the short law is then the final one. The proportionality also holds if $h_f/h_0$ is kept fixed while both are changed, but with a smaller prefactor. If $h_0$ is fixed and comparable with $h_f$, it fails.

**Q.** Give me numbers where I can see it fail.

**A.** Consider thermal imprint of a thermoplastic resist under one isolated circular protrusion of a SiO2 stamp, with a SiO2 substrate below. Take $R=10$ µm, $h_0=300$ nm, $h_f=100$ nm, $\eta=10$ kPa s and $P=5$ MPa. The force is $F=\pi R^2P=1.571$ mN. Replacing $F$ by $\pi R^2P$ turns the prefactor into

$$\frac{3\eta R^2}{4P}=\frac{3(10^4\ \text{Pa s})(10^{-5}\ \text{m})^2}{4(5\times10^6\ \text{Pa})}=1.5\times10^5\ \text{nm}^2\,\text{s}.$$

The thinning time is

$$t=1.5\times10^5\left(\frac1{100^2}-\frac1{300^2}\right)\text{s}=13.3\ \text{s}.$$

The short law gives 15.0 s, which is 12.5% above the full formula. Now halve $h_f$ to 50 nm and leave $h_0$ and the force alone. The time becomes 58.3 s. The ratio is $(36-1)/(9-1)=4.375$, not 4. Halving both thicknesses does give 4.

**Q.** Why does the last part take so long?

**A.** At fixed force the speed is $V=2Fh^3/(3\pi\eta R^4)$. It falls from 90 nm/s at 300 nm to 3.33 nm/s at 100 nm, a factor of $3^3=27$. The first 100 nm are gone after 2.08 s, and the second 100 nm take the remaining 11.25 s. Solving the time formula for the gap gives

$$\frac1{h^2}=\frac1{h_0^2}+\frac{4Ft}{3\pi\eta R^4}.$$

Halfway through the 13.3 s the gap is already 134 nm. At late times $h$ falls as $t^{-1/2}$, so in this model the layer never reaches zero thickness in a finite time.

**Q.** An engineer sets a pressure, not a force. Does the fourth power survive?

**A.** Not if the mean pressure under the disc is what is held fixed. A wider disc then also receives more force, and

$$t=\frac{3\eta R^2}{4P}\left(\frac1{h_f^2}-\frac1{h_0^2}\right).$$

With both thicknesses held fixed, doubling $R$ costs a factor of 16 at the same force and a factor of 4 at the same mean pressure.

Be careful which pressure is set. A press usually controls the pressure on the whole back of the stamp. If a single protrusion carries that whole load, the force is fixed and the fourth power stays.

A third case is two well-separated protrusions, of different radius, on one rigid stamp that stays parallel. They share $V$ and $h$. The force law then says that each carries a load proportional to $R^4$, and so a mean pressure proportional to $R^2$.

**Q.** All this rests on one chain of algebra. Has it been tested by other means?

**A.** Yes, by a numerical solution that does not use the closed formulas. The velocity profile was solved on 200 cells across the gap, the pressure on 200 cells along the radius, and the disc was moved forward in time. For the example this gives 13.333 s, equal to the formula to the digits printed. The ratios 16, 4 and 4.375 also came out of it. It uses the same thin-gap equations and the same rim condition, however, so it tests the algebra and not those assumptions.

**Q.** In some imprint methods the liquid starts as a drop. Your disc is full from the start.

**A.** Then the law changes. Suppose that the drop is centred, touches both discs, and reaches radius $R$ just when the gap is $h_f$. Let its earlier radius be $a$. Constant volume means $\pi a^2h=\pi R^2h_f$, so $a^4=R^4h_f^2/h^2$. With capillary forces neglected, the force law holds with $a$ in place of $R$:

$$F=\frac{3\pi\eta R^4h_f^2}{2h^5}V.$$

Separating variables again, with $-\int_{h_0}^{h_f}h^{-5}dh=\frac14(h_f^{-4}-h_0^{-4})$,

$$t_{\rm drop}=\frac{3\pi\eta R^4}{8Fh_f^2}\left[1-\left(\frac{h_f}{h_0}\right)^4\right].$$

For $h_f\ll h_0$ this is half the time for the filled gap, because the wetted disc was smaller earlier on. With the example's force and thicknesses it is $7.5\times(1-1/81)=7.41$ s, and the numerical time integration gives the same.

The half is a comparison at equal final radius. For a drop of given volume $\Omega=\pi R^2h_f$, the final radius itself depends on $h_f$. Inserting $R^4=\Omega^2/(\pi^2h_f^2)$ gives

$$t_{\rm drop}=\frac{3\eta\Omega^2}{8\pi F}\left(\frac1{h_f^4}-\frac1{h_0^4}\right),$$

so the approach to a thin layer is governed by the inverse fourth power of thickness.

These drop laws need an applied pressure well above the capillary pressure. A liquid that fully wets both discs has a meniscus of curvature about $2/h$. With a surface tension of 30 mN/m and a gap of 100 nm, it pulls the discs together with about 0.6 MPa. That is 12% of the 5 MPa used here, but in a method that presses with 0.1 MPa or less it would dominate, and the drop laws above would not apply.

**Q.** Back to your protrusion. The squeezed-out resist has to go somewhere.

**A.** It goes into the recess around the protrusion, taken as 500 nm deep. At the end the recess ceiling stands $100+500=600$ nm above the substrate. The surrounding film is 300 nm thick, which leaves 300 nm of free height. If the recess reaches out to radius $R_c$, it can hold the expelled volume when

$$\pi(R_c^2-R^2)(300\ \text{nm})\ge\pi R^2(200\ \text{nm}),$$

or $R_c\ge R\sqrt{5/3}=12.9$ µm. This is a lower bound from volume alone. Resist piled up near the edge can touch the ceiling sooner, and the rim is then no longer at ambient pressure. At a given flux, however, the pressure gradient falls as the inverse cube of the depth, so a short filled stretch of this much deeper recess adds little: filled out to $R_c$, it adds about 1% to the force at the final gap and about 4% at a gap of 200 nm.

**Q.** How far would you trust the 13.3 s for a real imprint?

**A.** As an order of magnitude for these inputs, not as a prediction for a given resist. The parameters are round values in the rough range of thermal imprint, and the viscosity of a thermoplastic resist can differ from 10 kPa s by orders of magnitude with chain length and temperature. The time is proportional to it. The assumption most exposed in a dense pattern is the open recess: once neighbouring recesses fill, the liquid must travel farther. If the connected region acted as a disc of twice the radius at the same mean pressure and thicknesses, the time would be four times as long, about 53 s. For a region of that radius this is a high estimate, because filled recesses are deeper than the gap and resist the flow less.

**Q.** And for the isolated protrusion itself?

**A.** Here are the sizes, using rough material coefficients.

- **Temperature and pressure.** Take a generic law for glass-forming melts, $\log_{10}(\eta/\eta_g)=-17.44\,x/(51.6+x)$, where $x$ is the temperature above the glass point in kelvin and $\eta_g$ is the viscosity at the glass point. At $x=80$, cooling by 1 K raises the viscosity by 13%. If the glass point rises by 0.25 K/MPa, the mean pressure raises it by 16%. A uniform change in viscosity changes the time by the same percentage. The film pressure is not uniform, however: it falls to zero at the rim, where its gradient is steepest, so it lengthens the time by less, about 11%. These figures depend on $x$. The choice $x=80$ with 10 kPa s implies $\eta_g\approx4\times10^{14}$ Pa s. With the conventional $\eta_g=10^{12}$ Pa s, $x$ is about 44, and the three figures become 26%, 34% and 21%.
- **Rim.** If the exit costs one gap length, as assumed above, the correction $4h/R$ is 12% at the start and 4% at the end. Weighted by the time spent at each gap, it lengthens the process by 6%.
- **Slip.** A slip length $b$ on both discs multiplies the flow conductance by $1+6b/h$. For an assumed $b=1$ nm the time falls by 4%. Entangled melts can slip much more, and the inverse-square law fails once $6b$ is comparable with $h$.
- **Shear thinning.** The shear stress at the rim wall is $3\eta VR/h^2=2Ph/R$. Relative to an assumed melt modulus of 1 MPa it is 0.30 at the start and 0.10 at the end. The yardstick matters: many thermoplastic melts begin to thin at stresses well below 1 MPa. With a power-law index of 0.3 and a critical stress of 0.1 MPa, the time falls by about 30% for a Carreau law and 65% for a Cross law; at 0.03 MPa it falls about tenfold. Shear thinning can therefore be the largest correction in this list, and it acts throughout the process.
- **Capillarity.** A meniscus of curvature $1/h_f$ and surface tension 30 mN/m has a pressure of 6% of $P$. Its sign depends on the shape of the meniscus.
- **Elasticity.** Treat the stamp and the substrate each as an elastic half-space under the parabolic film pressure. With a Young modulus of 70 GPa and a Poisson ratio of 0.17, the two SiO2 faces bow by 2.1 nm in total between centre and rim, about 2% of the final gap. The residual layer is then slightly thicker at the centre.

Viscous heating, on a scale of at most a few $10^{-6}$ K, and inertia, with a Reynolds number of about $3\times10^{-15}$, are negligible here. These two estimates assume a melt heat conductivity of 0.2 W/(m K) and a density of 1100 kg/m³.

**Q.** Then my radius squared was not entirely wrong.

**A.** It is right at fixed mean pressure. At fixed force, with the gap filled throughout and both thicknesses given, it is the fourth power.

## Numbers as computed

```
INPUTS
protrusion radius R = 10 um
initial film h0 = 300 nm
residual layer hf = 100 nm
viscosity eta = 10 kPa s
mean pressure = 5.0 MPa
recess depth = 500 nm
RESULTS
force F = 1.571 mN
central pressure = 10.0 MPa
closing speed at h0 = 90.00 nm/s
closing speed at hf = 3.33 nm/s
thinning time, formula = 13.333 s
thinning time, numerical = 13.333 s
pure inverse-square estimate = 15.000 s
time to 200 nm = 2.08 s
time to 50 nm = 58.33 s
gap at half the thinning time = 134.2 nm
drop of fixed volume, formula = 7.407 s
drop of fixed volume, numerical = 7.407 s
TIME RATIOS (numerical)
R doubled, same force: 16.000
R doubled, same mean pressure: 4.000
viscosity tripled: 3.000
force doubled: 0.500
h0 and hf both halved: 4.000
only hf halved: 4.375
NEGLECTED EFFECTS (rough coefficients)
rim power / plate power = 12*H**2/(5*A**2)  (H gap, A radius)
least outer radius of recess = 12.9 um
rim resistance, time change = +6.0 %
assumed slip length = 1 nm
slip, time change = -4.1 %
assumed surface tension = 30 mN/m
capillary / mean pressure at hf = 6.0 %
assumed melt modulus = 1.0 MPa
rim stress / modulus at h0 = 0.30
rim stress / modulus at hf = 0.10
assumed SiO2 Young modulus = 70 GPa
assumed SiO2 Poisson ratio = 0.17
bowing of both SiO2 faces = 2.13 nm
assumed height above glass point = 80 K
viscosity change, 1 K cooler = +12.8 %
assumed glass-point shift = 0.25 K/MPa
viscosity change, mean pressure = +16.3 %
assumed heat conductivity = 0.2 W/(m K)
viscous heating scale at h0 = 4.1e-06 K
assumed melt density = 1100 kg/m3
Reynolds number at h0 = 3.0e-15
```
